**Leakage budget of an isolated DRAM capacitor**

The program tests the limit $I_{\max}=C\Delta V/t$ on the mean leakage current, where $C$ is the capacitance, $\Delta V$ the permitted voltage loss and $t$ the refresh interval. It integrates the discharge equation numerically for ohmic, steep and rising leakage laws and finds the permitted initial currents by root search. It asserts that the time-averaged current equals $I_{\max}$ for all three laws, and that the initial currents for the ohmic and steep laws agree with their closed formulas. It also removes electrons one by one to check the whole-electron count. For the dielectric film, it obtains the capacitance from the field energy and asserts the limits on current density and resistivity for several film dimensions. The output gives a mean current of 15.625 fA, or 97524 electrons per second, for the 10 fF cell. It also shows that a rising current that starts at this value breaks the 0.1 V limit, while the two falling currents respect it.

## Program and output

```python
"""Leakage budget of an isolated DRAM storage capacitor.

Result under test: a capacitor C that may lose at most dV during a time t
tolerates a mean total leakage current I_max = C*dV/t, for any leakage law.
V0 is the initial capacitor voltage, Vs the voltage scale of a steep law,
kappa the relative permittivity, d the film thickness, A the electrode area.
Currents are positive when they lower the capacitor voltage. SI units.
Discharges are integrated numerically and compared with closed formulas.
"""
import math
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

C = 10e-15
dV = 0.1
t = 64e-3
V0 = 0.5
Vs = 0.1
kappa = 40.0
d = 5e-9


def discharge(current, capacitance=C):
    """Integrate C dV/dt = -I(V) from V0 over the refresh interval."""
    sol = solve_ivp(lambda time, v: [-current(v[0]) / capacitance],
                    (0.0, t), [V0], method="DOP853", rtol=1e-10,
                    atol=1e-12, max_step=t / 50, dense_output=True)
    assert sol.success
    return sol


def drop(current, capacitance=C):
    return V0 - discharge(current, capacitance).y[0, -1]


# Closed formulas
I_max = C * dV / t
N_electrons = C * dV / q_e
log_ratio = math.log(V0 / (V0 - dV))
R_min = t / (C * log_ratio)
I_ohm_start = V0 / R_min
I_steep_start = C * Vs / t * math.expm1(dV / Vs)

# Shapes equal one at V0; multiplying by a current gives a leakage law
shapes = {
    "ohmic": lambda v: v / V0,
    "steep": lambda v: math.exp((v - V0) / Vs),
    "rising": lambda v: 1.0 + (V0 - v) / V0,
}

# Permitted initial currents by root search on simulated discharges
start = {}
final = {}
for name, shape in shapes.items():
    scale = brentq(
        lambda x: drop(lambda v: x * I_max * shape(v)) - dV,
        0.2, 3.0, xtol=1e-10)
    start[name] = scale * I_max
    sol = discharge(lambda v: start[name] * shape(v))
    final[name] = start[name] * shape(sol.y[0, -1])
    # The time average must be the same for every law
    mean = quad(lambda s: start[name] * shape(sol.sol(s * t)[0]),
                0.0, 1.0, epsabs=0.0, epsrel=1e-9)[0]
    assert abs(mean / I_max - 1) < 1e-6, name

assert abs(start["ohmic"] / I_ohm_start - 1) < 1e-7
assert abs(start["steep"] / I_steep_start - 1) < 1e-7
assert final["ohmic"] < I_max < start["ohmic"]
assert final["steep"] < I_max < start["steep"]
assert start["rising"] < I_max < final["rising"]

# Start every law exactly at I_max: only falling currents are safe
drop_at_budget = {name: drop(lambda v: I_max * shape(v))
                  for name, shape in shapes.items()}
assert drop_at_budget["ohmic"] < dV
assert drop_at_budget["steep"] < dV
assert drop_at_budget["rising"] > dV

# Remove electrons one by one until the next would cross the limit
count = 0
voltage_lost = 0.0
while voltage_lost + q_e / C <= dV:
    voltage_lost += q_e / C
    count += 1
assert count == math.floor(N_electrons)

# Film limits, assuming that the film takes the whole leakage budget
area = C * d / (kappa * epsilon_0)
J_max = kappa * epsilon_0 * dV / (d * t)
rho_min = t / (kappa * epsilon_0 * log_ratio)


def capacitance_from_energy(film_area, thickness):
    """C = 2U/V^2, with U integrated over the uniform field at 1 V."""
    field = 1.0 / thickness
    density = 0.5 * kappa * epsilon_0 * field**2
    energy = film_area * thickness * quad(lambda s: density, 0, 1)[0]
    return 2.0 * energy


assert abs(capacitance_from_energy(area, d) / C - 1) < 1e-10
for area_factor in (0.5, 1.0, 3.0):
    film_area = area_factor * area
    cap = capacitance_from_energy(film_area, d)
    assert abs(drop(lambda v: J_max * film_area, cap) - dV) < 1e-8
    for thickness in (0.6 * d, 2.0 * d):
        cap = capacitance_from_energy(film_area, thickness)
        resistance = rho_min * thickness / film_area
        assert abs(drop(lambda v: v / resistance, cap) - dV) < 1e-8

print("INPUTS")
print(f"Capacitance C = {C * 1e15:.1f} fF")
print(f"Permitted voltage loss dV = {dV:.2f} V")
print(f"Refresh interval t = {t * 1e3:.1f} ms")
print(f"Initial capacitor voltage V0 = {V0:.2f} V")
print(f"Voltage scale of steep law Vs = {Vs:.2f} V")
print(f"Relative permittivity kappa = {kappa:.1f} (dimensionless)")
print(f"Film thickness d = {d * 1e9:.1f} nm")
print("MAIN BUDGET")
print(f"Permitted charge loss = {C * dV * 1e15:.3f} fC")
print(f"Permitted mean current I_max = {I_max * 1e15:.3f} fA")
print(f"Same current as electron rate = {I_max / q_e:.0f} electrons/s")
print(f"Charge loss in electrons, N = {N_electrons:.1f} electrons")
print(f"Whole electrons permitted = {count} electrons")
print(f"Mean time between electrons = {q_e / I_max * 1e6:.2f} microseconds")
print("PERMITTED INITIAL AND FINAL CURRENTS (simulated)")
for name in shapes:
    print(f"{name} law: initial = {start[name] * 1e15:.2f} fA, "
          f"final = {final[name] * 1e15:.2f} fA")
print("VOLTAGE LOSS WHEN INITIAL CURRENT EQUALS I_max (simulated)")
for name in shapes:
    print(f"{name} law: loss = {drop_at_budget[name]:.4f} V")
print("OHMIC LIMIT")
print(f"ln(V0/(V0-dV)) = {log_ratio:.4f} (dimensionless)")
print(f"Smallest permitted resistance = {R_min:.3e} ohm")
print(f"Time constant RC = {R_min * C:.4f} s")
print("FILM LIMITS IF THE FILM TAKES THE WHOLE BUDGET")
print(f"Unfolded electrode area = {area * 1e12:.4f} square micrometres")
print(f"Permitted mean current density = {J_max * 1e-4:.3e} A/cm^2")
print(f"Smallest permitted resistivity = {rho_min:.3e} ohm m")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
Capacitance C = 10.0 fF
Permitted voltage loss dV = 0.10 V
Refresh interval t = 64.0 ms
Initial capacitor voltage V0 = 0.50 V
Voltage scale of steep law Vs = 0.10 V
Relative permittivity kappa = 40.0 (dimensionless)
Film thickness d = 5.0 nm
MAIN BUDGET
Permitted charge loss = 1.000 fC
Permitted mean current I_max = 15.625 fA
Same current as electron rate = 97524 electrons/s
Charge loss in electrons, N = 6241.5 electrons
Whole electrons permitted = 6241 electrons
Mean time between electrons = 10.25 microseconds
PERMITTED INITIAL AND FINAL CURRENTS (simulated)
ohmic law: initial = 17.43 fA, final = 13.95 fA
steep law: initial = 26.85 fA, final = 9.88 fA
rising law: initial = 14.24 fA, final = 17.09 fA
VOLTAGE LOSS WHEN INITIAL CURRENT EQUALS I_max (simulated)
ohmic law: loss = 0.0906 V
steep law: loss = 0.0693 V
rising law: loss = 0.1107 V
OHMIC LIMIT
ln(V0/(V0-dV)) = 0.2231 (dimensionless)
Smallest permitted resistance = 2.868e+13 ohm
Time constant RC = 0.2868 s
FILM LIMITS IF THE FILM TAKES THE WHOLE BUDGET
Unfolded electrode area = 0.1412 square micrometres
Permitted mean current density = 1.107e-05 A/cm^2
Smallest permitted resistivity = 8.098e+08 ohm m
ALL CHECKS PASSED
```
